# Why RPA Overcorrelates at Short Range, and the RPA+ Correction: a numerical check

```python
"""RPA contact pair density and the RPA+ local energy correction.

Result under test, for the unpolarized uniform electron gas:
  g(0) = 1/2 + (3/2) int Q^2 S_c(Q) dQ becomes negative in RPA, because
  ring terms omit exchange and their cusp does not scale with g(0).
  RPA+ adds int n [eps_PW92(n) - eps_RPA(n)] d^3r to the RPA energy.
Symbols: Q = q/kF; y = m u/(hbar q kF), u imaginary frequency;
  rs = Wigner-Seitz radius / a0; kappa = 2/(pi a0 kF);
  B = reduced noninteracting response; W = kappa B/Q^2 = -v chi0;
  S_c = correlation part of the structure factor.
Internal energies are in hartree and internal lengths in bohr.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto
from pyscf.dft import libxc

pi = np.pi
a0 = 4*pi*const.epsilon_0*const.hbar**2/(const.m_e*const.e**2)
EV = const.e/(4*pi*const.epsilon_0*a0)      # one hartree in eV


def legendre(low, high, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (high-low)*(x+1)/2, w*(high-low)/2


def fermi_a0(rs):
    return (9*pi/4)**(1/3)/rs


def kappa_of(rs):
    return 2/(pi*fermi_a0(rs))


def reduced_response(Q, y):
    """Closed form near the sphere, stable quadrature far from it."""
    h = Q/2
    near = (1 + (1+y*y-h*h)/(2*Q)*np.log1p(2*Q/((1-h)**2+y*y))
            - y*(np.arctan((1+h)/y)+np.arctan((1-h)/y)))
    far = np.zeros_like(near)
    for z, weight in zip(*legendre(-1, 1, 20)):
        far += weight*(1-z*z)*(z+h)/((z+h)**2+y*y)/Q
    return np.where(h*h+y*y > 4, far, near)


# Logarithmic grids resolve plasmon, Fermi-surface and large-q scales.
edges = [1e-4, 1e-2, .1, .5, 1, 1.5, 2, 2.5, 4, 8, 20, 50, 100,
         200, 400, 800, 2000, 1e4, 1e6, 1e8]
q_parts, w_parts = [], []
for low, high in zip(edges[:-1], edges[1:]):
    logs, weights = legendre(np.log(low), np.log(high), 16)
    q_parts.append(np.exp(logs))
    w_parts.append(weights*np.exp(logs))
Q = np.concatenate(q_parts)
wQ = np.concatenate(w_parts)
log_y = np.arange(-18, 16.01, 0.15)
Y = (1+Q[:, None]/2)*np.exp(log_y)
wY = 0.15*Y
B = reduced_response(Q[:, None]+0*Y, Y)


def structure_correlation(kappa):
    W = kappa*B/Q[:, None]**2
    return -3*Q/(2*pi)*np.sum(B*W/(1+W)*wY, axis=1)


def contact_shift(rs):
    return 1.5*np.sum(wQ*Q**2*structure_correlation(kappa_of(rs)))


def contact(rs):
    return 0.5 + contact_shift(rs)


def rpa_energy(rs):
    W = kappa_of(rs)*B/Q[:, None]**2
    ring = np.where(W < 1e-3, -W**2/2+W**3/3-W**4/4, np.log1p(W)-W)
    return 3*fermi_a0(rs)**2/(4*pi)*np.sum(wQ*Q**3*np.sum(ring*wY, axis=1))


PW = dict(A=0.031091, a1=0.21370, b1=7.5957, b2=3.5876,
          b3=1.6382, b4=0.49294)


def pw92_energy(rs):
    p = PW
    series = (p['b1']*rs**0.5 + p['b2']*rs
              + p['b3']*rs**1.5 + p['b4']*rs**2)
    return -2*p['A']*(1+p['a1']*rs)*np.log1p(1/(2*p['A']*series))


# Response against the integral over the Fermi sphere.
for q_test, y_test in [(0.4, 0.3), (1.3, 0.7), (2.4, 0.5), (3.0, 0.8)]:
    h = q_test/2
    direct_integral = quad(
        lambda z: (1-z*z)*(z+h)/((z+h)**2+y_test**2)/q_test, -1, 1,
        epsabs=1e-11)[0]
    value = reduced_response(np.array([q_test]), np.array([y_test]))[0]
    assert abs(value-direct_integral) < 1e-8

# Noninteracting structure factor against overlap of two Fermi spheres.
S0 = 3*Q/(2*pi)*np.sum(B*wY, axis=1)
S0_overlap = np.where(Q < 2, 3*Q/4-Q**3/16, 1)
assert np.max(abs(S0-S0_overlap)) < 2e-6
inside = Q < 2
g_free = 1+1.5*np.sum((wQ*Q**2*(S0-1))[inside])
assert abs(g_free-0.5) < 1e-5

# Ring energy against integration of the structure factor over coupling.
coupling, w_coupling = legendre(0, 1, 16)
energy_from_structure = fermi_a0(2.0)/pi*sum(
    w*np.sum(wQ*structure_correlation(c*kappa_of(2.0)))
    for c, w in zip(coupling, w_coupling))
assert abs(energy_from_structure-rpa_energy(2.0)) < 2e-5

# Zeros: full coupling, coupling average, and halved correlation shift.
rs_zero = brentq(contact, 0.2, 5)


def averaged_contact(rs):
    return sum(w*contact(c*rs) for c, w in zip(coupling, w_coupling))


rs_average_zero = brentq(averaged_contact, 0.3, 12)
rs_half_zero = brentq(lambda rs: 0.5+0.5*contact_shift(rs), 0.3, 20)
assert contact(0.9*rs_zero) > 0 > contact(1.1*rs_zero)
assert rs_half_zero > rs_zero


# RPA cusp from the real-space Fourier integral, in units of 1/a0.
def finite_slope(rs, x):
    Sc = structure_correlation(kappa_of(rs))
    change = 1.5*np.sum(wQ*Q**2*Sc*(np.sinc(Q*x/pi)-1))
    return change/(x/fermi_a0(rs))


cusp_rs = [0.5, 2.0]
rpa_slopes = [2*finite_slope(r, 0.02)-finite_slope(r, 0.04)
              for r in cusp_rs]
# Two percent allows for the remaining finite-distance correction.
assert all(abs(slope-1) < 0.02 for slope in rpa_slopes)
for r in cusp_rs:
    tail = structure_correlation(kappa_of(r))
    pick = np.argmin(abs(Q-1000))
    assert abs(tail[pick]*Q[pick]**4/(-4*kappa_of(r)/3)-1) < 1e-3

# Exact two-electron Coulomb wave: logarithmic slope of its square.
wave_k = mp.mpf('0.7')
eta = 1/(2*wave_k)


def pair_square(distance):
    rho = wave_k*distance
    return (mp.coulombf(0, eta, rho)/rho)**2


r1, r2 = mp.mpf('0.0001'), mp.mpf('0.0002')
coulomb_slope = float(mp.log(pair_square(r2)/pair_square(r1))/(r2-r1))
assert abs(coulomb_slope-1) < 2e-3

# Explicit first-order sums over pairs of electrons in the Fermi sphere.
rng = np.random.default_rng(7281)
samples = 300000


def ball():
    v = rng.normal(size=(samples, 3))
    radius = rng.random(samples)**(1/3)
    return v*(radius/np.sqrt(np.sum(v*v, axis=1)))[:, None]


def square(v):
    return np.sum(v*v, axis=1)


def direct_and_exchange(transfer):
    q = np.array([0, 0, transfer])
    k1, k2 = ball(), ball()
    s = k1-k2+q
    allowed = (square(k1+q) > 1) & (square(k2-q) > 1)
    gap = transfer*s[allowed, 2]
    direct = np.sum(1/gap)/samples/transfer**2
    if transfer > 3:
        exchange = 0.5*np.sum(1/(gap*square(s[allowed])))/samples
    else:
        # Radial sampling of s removes the integrable 1/s^2 peak.
        low, high = max(0, transfer-2), transfer+2
        direction = rng.normal(size=(samples, 3))
        direction /= np.sqrt(square(direction))[:, None]
        s = direction*rng.uniform(low, high, samples)[:, None]
        allowed = ((square(k2+s-q) < 1) & (square(k2+s) > 1)
                   & (square(k2-q) > 1))
        exchange = (1.5*(high-low)/samples
                    * np.sum(1/(transfer*s[allowed, 2])))
    return direct, exchange


qa, wa = legendre(0, 1, 6)
qb, wb = legendre(1, 2, 8)
p, wp = legendre(0, 1, 8)
pair_q = np.concatenate([qa, qb, 2/p])
pair_w = np.concatenate([wa, wb, 2*wp/p**2])
pair_values = np.array([direct_and_exchange(q) for q in pair_q])
direct_total = np.sum(pair_w*pair_q**2*pair_values[:, 0])
exchange_total = np.sum(pair_w*pair_q**2*pair_values[:, 1])
exchange_fraction = exchange_total/direct_total
first_structure = (-3/(2*pi*Q)*kappa_of(1)*np.sum(B*B*wY, axis=1))
first_slope = 1.5*np.sum(wQ*Q**2*first_structure)
sampled_slope = -2*kappa_of(1)*direct_total
# These tolerances cover the sampling noise and the small q grid.
assert abs(sampled_slope/first_slope-1) < 0.02
assert abs(exchange_fraction-0.5) < 0.015
ratio_q = [0.25, 1.0, 8.0]
ratios = []
for q in ratio_q:
    d, x = direct_and_exchange(q)
    ratios.append(x/d)
assert ratios[0] < 0.1 and abs(ratios[-1]-0.5) < 0.03

exchange_integral = np.sum(pair_w*pair_values[:, 1])
second_exchange = 4/(3*pi**2)*exchange_integral
short_share = np.sum((pair_w*pair_values[:, 1])[pair_q > 1])
short_share /= exchange_integral
dense_rs = 0.001
dense_delta = pw92_energy(dense_rs)-rpa_energy(dense_rs)
# Five percent covers sampling, finite rs and the PW92 fit error.
assert abs(second_exchange/dense_delta-1) < 0.05
assert short_share > 0.5

# PW92 coefficients against the library implementation.
table_rs = np.array([0.5, 1.0, 2.0, 4.0, 6.0])
table_density = 3/(4*pi*table_rs**3)
library = libxc.eval_xc(',LDA_C_PW', table_density, spin=0, deriv=1)[0]
assert np.max(abs(library-pw92_energy(table_rs))) < 1e-6

rs_grid = np.exp(np.linspace(np.log(0.2), np.log(200), 70))
delta_grid = np.array([pw92_energy(r)-rpa_energy(r) for r in rs_grid])
assert np.all(delta_grid > 0)
delta_spline = CubicSpline(np.log(rs_grid), delta_grid)
assert abs(delta_spline(np.log(1.37))
           - (pw92_energy(1.37)-rpa_energy(1.37))) < 1e-6


def helium(basis):
    mol = gto.M(atom='He 0 0 0', basis=basis, verbose=0)
    overlap = mol.intor('int1e_ovlp')
    h = mol.intor('int1e_kin')+mol.intor('int1e_nuc')
    size = len(h)
    eri = mol.intor('int2e').reshape((size,)*4)
    energies, orbitals = eigh(h, overlap)
    for iteration in range(100):
        occupied = orbitals[:, 0]
        hartree = np.einsum('pqrs,r,s->pq', eri, occupied, occupied,
                            optimize=True)
        energies, orbitals = eigh(h+hartree, overlap)
        change = 1-abs(occupied@overlap@orbitals[:, 0])
        if change < 1e-14:
            break
    assert change < 1e-12
    c = orbitals
    h_mo = c.T@h@c
    eri_mo = np.einsum('pqrs,pi,qj,rk,sl->ijkl', eri, c, c, c, c,
                       optimize=True)
    hf = 2*h_mo[0, 0]+eri_mo[0, 0, 0, 0]
    identity = np.eye(size)
    hamiltonian = (np.kron(h_mo, identity)+np.kron(identity, h_mo)
                   + eri_mo.transpose(0, 2, 1, 3).reshape(size**2, size**2))
    full = eigh(hamiltonian, eigvals_only=True, subset_by_index=[0, 0])[0]
    gaps = energies[1:]-energies[0]
    interaction = eri_mo[0, 1:, 0, 1:]
    root = np.sqrt(gaps)
    coupling_matrix = 4*root[:, None]*interaction*root
    frequencies = np.sqrt(np.linalg.eigvalsh(
        np.diag(gaps**2)+coupling_matrix))
    ring = 0.5*(np.sum(frequencies)-np.sum(gaps+2*np.diag(interaction)))
    return mol, c[:, 0], hf, full-hf, ring, gaps, coupling_matrix


triple = helium('cc-pvtz')
quadruple = helium('cc-pvqz')

# Finite-system ring formula against its imaginary-frequency integral.
t, wt = legendre(-1, 1, 100)
frequency_energy = 0
for node, weight in zip(t, wt):
    u = 2*(1+node)/(1-node)
    scale = 1/np.sqrt(triple[5]**2+u*u)
    P = scale[:, None]*triple[6]*scale
    term = np.linalg.slogdet(np.eye(len(P))+P)[1]-np.trace(P)
    frequency_energy += weight*4/(1-node)**2*term/(2*pi)
assert abs(frequency_energy-triple[4]) < 1e-5


def extrapolate(three, four):
    return (64*four-27*three)/37


he_full = extrapolate(triple[3], quadruple[3])
he_rpa = extrapolate(triple[4], quadruple[4])
radius, w_radius = legendre(0, 12, 240)
coords = np.column_stack([radius, 0*radius, 0*radius])
orbital = quadruple[0].eval_gto('GTOval_sph', coords)@quadruple[1]
density = 2*orbital**2
measure = 4*pi*radius**2*w_radius
electrons = np.sum(measure*density)
assert abs(electrons-2) < 1e-6
local_rs = (3/(4*pi*np.maximum(density, 1e-30)))**(1/3)
assert np.min(local_rs) > rs_grid[0]
local_delta = delta_spline(np.log(np.minimum(local_rs, 200)))
he_correction = np.sum(measure*density*local_delta)
he_plus = he_rpa+he_correction
assert abs(he_plus-he_full) < 0.5*abs(he_rpa-he_full)

print(f"Bohr radius: {a0*1e12:.4f} pm")
print(f"One hartree: {EV:.5f} eV")
print(f"Noninteracting g(0): {g_free:.5f} (dimensionless)")
print(f"RPA g(0) zero: rs = {rs_zero:.4f} (dimensionless)")
print(f"Radius at zero: {rs_zero*a0*1e12:.3f} pm")
print(f"Density at zero: {3/(4*pi*(rs_zero*a0)**3):.4e} m^-3")
print(f"Coupling-averaged g(0) zero: rs = {rs_average_zero:.4f}")
print(f"Halved-shift g(0) zero: rs = {rs_half_zero:.4f}")
print(f"First-order RPA dg(0)/drs: {first_slope:.5f}")
print(f"Same slope, pair sampling: {sampled_slope:.4f}")
print(f"Exchange/direct at contact: {exchange_fraction:.4f}")
for q, ratio in zip(ratio_q, ratios):
    print(f"Exchange/direct (noisy at small q), q/kF={q:.2f}: {ratio:.4f}")
for r, slope in zip(cusp_rs, rpa_slopes):
    print(f"RPA a0*g'(0), rs={r:.1f}: {slope:.4f}; g(0)={contact(r):.4f}")
print(f"Exact Coulomb a0*g'(0)/g(0): {coulomb_slope:.4f}")
print("PW92 A (hartree), a1, b1, b2, b3, b4 (dimensionless):")
print(" ".join(f"{value:.6g}" for value in PW.values()))
print("rs | g(0) | RPA eV | PW92 eV | delta eV (per electron)")
for r in table_rs:
    er, ep = rpa_energy(r)*EV, pw92_energy(r)*EV
    print(f"{r:.1f} | {contact(r):.4f} | {er:.4f} | {ep:.4f} | {ep-er:.4f}")
print(f"Second-order exchange: {second_exchange*EV:.4f} eV/electron")
print(f"PW92-RPA at rs={dense_rs:.3f}: {dense_delta*EV:.4f} eV/electron")
print(f"Second-order exchange share q>kF: {100*short_share:.1f} %")
for name, result in [('TZ', triple), ('QZ', quadruple)]:
    print(f"He {name} exchange-only total: {result[2]*EV:.4f} eV")
    print(f"He {name} RPA correlation: {result[4]*EV:.4f} eV")
    print(f"He {name} full-CI correlation: {result[3]*EV:.4f} eV")
print(f"He extrapolated RPA correlation: {he_rpa*EV:.4f} eV")
print(f"He local correction: {he_correction*EV:.4f} eV")
print(f"He RPA+ correlation: {he_plus*EV:.4f} eV")
print(f"He RPA+ correlation: {he_plus:.5f} hartree")
print(f"He extrapolated full-CI correlation: {he_full*EV:.4f} eV")
print(f"He RPA minus full CI: {(he_rpa-he_full)*EV:.4f} eV")
print(f"He RPA+ minus full CI: {(he_plus-he_full)*EV:.4f} eV")
print("verified")
```

Running it gives:

```
Bohr radius: 52.9177 pm
One hartree: 27.21139 eV
Noninteracting g(0): 0.50000 (dimensionless)
RPA g(0) zero: rs = 0.7817 (dimensionless)
Radius at zero: 41.366 pm
Density at zero: 3.3726e+30 m^-3
Coupling-averaged g(0) zero: rs = 1.6004
Halved-shift g(0) zero: rs = 1.6898
First-order RPA dg(0)/drs: -0.73167
Same slope, pair sampling: -0.7316
Exchange/direct at contact: 0.4995
Exchange/direct (noisy at small q), q/kF=0.25: 0.0131
Exchange/direct (noisy at small q), q/kF=1.00: 0.2514
Exchange/direct (noisy at small q), q/kF=8.00: 0.5095
RPA a0*g'(0), rs=0.5: 1.0001; g(0)=0.1693
RPA a0*g'(0), rs=2.0: 1.0001; g(0)=-0.6594
Exact Coulomb a0*g'(0)/g(0): 0.9999
PW92 A (hartree), a1, b1, b2, b3, b4 (dimensionless):
0.031091 0.2137 7.5957 3.5876 1.6382 0.49294
rs | g(0) | RPA eV | PW92 eV | delta eV (per electron)
0.5 | 0.1693 | -2.6488 | -2.0849 | 0.5639
1.0 | -0.1258 | -2.1442 | -1.6265 | 0.5177
2.0 | -0.6594 | -1.6817 | -1.2180 | 0.4637
4.0 | -1.5990 | -1.2736 | -0.8671 | 0.4065
6.0 | -2.4397 | -1.0644 | -0.6919 | 0.3725
Second-order exchange: 0.6575 eV/electron
PW92-RPA at rs=0.001: 0.6645 eV/electron
Second-order exchange share q>kF: 71.7 %
He TZ exchange-only total: -77.8559 eV
He TZ RPA correlation: -2.0151 eV
He TZ full-CI correlation: -1.0634 eV
He QZ exchange-only total: -77.8658 eV
He QZ RPA correlation: -2.1592 eV
He QZ full-CI correlation: -1.1129 eV
He extrapolated RPA correlation: -2.2644 eV
He local correction: 1.0026 eV
He RPA+ correlation: -1.2617 eV
He RPA+ correlation: -0.04637 hartree
He extrapolated full-CI correlation: -1.1490 eV
He RPA minus full CI: -1.1154 eV
He RPA+ minus full CI: -0.1128 eV
verified
```
